# The Pfaffian formula for overlaps of Bogoliubov vacua, including their sign: a numerical check

```python
# Overlap of Bogoliubov vacua. N modes c_k, beta_k = sum_l (U*_lk c_l + V*_lk c+_l),
# M = (V U^-1)*, |M> = exp(1/2 sum M_kl c+_k c+_l)|0>.  Result under test:
#   <M0|M1> = s_N pf[[M1,-1],[1,-M0*]],  s_N = (-1)^(N(N+1)/2),
#   <M0|M1>^2 = det(1 + M0^+ M1) (Onishi), <M|M> = 1/|det U|,
# with pf from a pivoted Parlett-Reid elimination. Independent roads: explicit Fock
# space, sums over perfect matchings, symbolic algebra, exact rationals.
import itertools
from fractions import Fraction
import numpy as np
import scipy.sparse as sps
import sympy as sp
from scipy.constants import physical_constants

rng = np.random.default_rng(7)
det = np.linalg.det

def matchings(idx):
    if not idx:
        yield []
        return
    for j in range(1, len(idx)):
        for rest in matchings(idx[1:j] + idx[j + 1:]):
            yield [idx[0], idx[j]] + rest

def pf_definition(A, idx=None):
    idx = list(range(len(A))) if idx is None else list(idx)
    total = 0
    for m in matchings(idx):
        term = (-1) ** sum(1 for a, b in itertools.combinations(m, 2) if a > b)
        for i in range(0, len(m), 2):
            term = term * A[m[i]][m[i + 1]]
        total = total + term
    return total

def pf_log(A, pivot=True, stats=None):
    """Parlett-Reid on alternate columns; returns (phase, log|pf|)."""
    A = np.array(A, dtype=complex)
    n = len(A)
    if n % 2:
        return 0.0, -np.inf
    phase, logabs = 1.0 + 0j, 0.0
    for k in range(0, n, 2):
        p = k + 1 + int(np.argmax(abs(A[k, k + 1:]))) if pivot else k + 1
        if p != k + 1:
            A[[k + 1, p], :] = A[[p, k + 1], :]
            A[:, [k + 1, p]] = A[:, [p, k + 1]]
            phase = -phase
        a = A[k, k + 1]
        if a == 0:
            return 0.0, -np.inf
        phase *= a / abs(a)
        logabs += np.log(abs(a))
        if stats is not None:
            stats["pivots"].append(a)
            stats["swaps"] += int(p != k + 1)
        if k + 2 < n:
            before = abs(A[k:, k:]).max()
            tau, y = A[k, k + 2:] / a, A[k + 1, k + 2:]
            A[k + 2:, k + 2:] += np.outer(y, tau) - np.outer(tau, y)
            if stats is not None:
                stats["growth"].append(abs(A[k + 2:, k + 2:]).max() / before)
    return phase, logabs

def pf(A, **kw):
    phase, logabs = pf_log(A, **kw)
    return phase * np.exp(logabs)

def ltl(A):
    """Full Parlett-Reid: A[perm][:,perm] = L T L^T."""
    T = np.array(A, dtype=complex)
    n = len(T)
    L, perm, sign = np.zeros_like(T), np.arange(n), 1
    for k in range(n - 2):
        p = k + 1 + int(np.argmax(abs(T[k + 1:, k])))
        if p != k + 1:
            T[[k + 1, p], :] = T[[p, k + 1], :]
            T[:, [k + 1, p]] = T[:, [p, k + 1]]
            L[[k + 1, p], :] = L[[p, k + 1], :]
            perm[[k + 1, p]] = perm[[p, k + 1]]
            sign = -sign
        tau = T[k + 2:, k] / T[k + 1, k]
        T[k + 2:, :] -= np.outer(tau, T[k + 1, :])
        T[:, k + 2:] -= np.outer(T[:, k + 1], tau)
        L[k + 2:, k + 1] = tau
    return L + np.eye(n), T, perm, sign

def cgauss(n):
    return rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))

def skew(n):
    X = cgauss(n)
    return (X - X.T) / 2

def new_stats():
    return {"pivots": [], "swaps": 0, "growth": []}

def block(M0, M1):
    one = np.eye(len(M0))
    return np.block([[M1, -one], [one, -M0.conj()]])

def s_sign(N):
    return (-1) ** (N * (N + 1) // 2)

def robledo(M0, M1, **kw):
    return s_sign(len(M0)) * pf(block(M0, M1), **kw)

def onishi_det(M0, M1):
    return complex(det(np.eye(len(M0)) + M0.conj().T @ M1))

def fock_ops(N):
    a, z = sps.csr_matrix([[0, 1.0], [0, 0]]), sps.diags([1.0, -1.0])
    ops = []
    for j in range(N):
        op = sps.identity(1)
        for f in [z] * j + [a] + [sps.identity(2)] * (N - j - 1):
            op = sps.kron(op, f)
        ops.append(op.tocsr().astype(complex))
    return ops

def bilinear(X, left, right):
    out = 0 * left[0]
    for k in range(len(X)):
        for l in range(len(X)):
            if X[k, l] != 0:
                out = out + X[k, l] * (left[k] @ right[l])
    return out

def thouless(M, c):
    cd = [o.conj().T for o in c]
    Z = 0.5 * bilinear(M, cd, cd)
    term = np.zeros(2 ** len(c), complex)
    term[0] = 1
    state = term.copy()
    for p in range(1, len(c) // 2 + 1):
        term = Z @ term / p
        state = state + term
    return state

def bdg(h, D):
    N = len(h)
    E, X = np.linalg.eigh(np.block([[h, D], [-D.conj(), -h.conj()]]))
    return E[N:], X[:N, N:].astype(complex), X[N:, N:].astype(complex)

def m_matrix(U, V):
    return (V @ np.linalg.inv(U)).conj()

def random_vacuum(N, parity):
    X = cgauss(N)
    _, U, V = bdg(X + X.conj().T, skew(N))
    if det(np.block([[U, V.conj()], [V, U.conj()]])).real * parity < 0:
        U[:, 0], V[:, 0] = V[:, 0].conj().copy(), U[:, 0].conj().copy()
    return U, V

def betas(U, V, c):
    out = []
    for k in range(len(c)):
        b = 0 * c[0]
        for l in range(len(c)):
            b = b + np.conj(U[l, k]) * c[l] + np.conj(V[l, k]) * c[l].conj().T
        out.append(b)
    return out

def random_phase():
    return np.exp(2j * np.pi * rng.random())

def occupation(N):
    return np.array([bin(i).count("1") for i in range(2 ** N)])

# Pfaffian algorithm against the matching sum, and the identities it rests on
for n in (2, 4, 6, 8, 10):
    A, B, st = skew(n), cgauss(n), new_stats()
    ref = pf_definition(A)
    assert abs(pf(A, stats=st) - ref) < 1e-11 * abs(ref)
    assert max(st["growth"], default=0) <= 3
    assert abs(ref ** 2 - det(A)) < 1e-10 * abs(ref) ** 2
    assert abs(pf_definition(B @ A @ B.T) - det(B) * ref) < 1e-8 * abs(det(B) * ref)
    swap = list(range(n))
    swap[0], swap[-1] = swap[-1], swap[0]
    assert abs(pf_definition(A[np.ix_(swap, swap)]) + ref) < 1e-11 * abs(ref)
    L, T, perm, sign = ltl(A)
    assert abs(L @ T @ L.T - A[np.ix_(perm, perm)]).max() < 1e-12
    assert abs(np.triu(T, 2)).max() < 1e-12 and abs(np.tril(T, -2)).max() < 1e-12
    assert abs(L).max() <= 1 + 1e-14
    assert abs(sign * np.prod(np.diag(T, 1)[::2]) - ref) < 1e-11 * abs(ref)
A = skew(6)
A[2, :] = 0
A[:, 2] = 0
assert pf(A) == 0 and pf_definition(A) == 0 and pf(skew(5)) == 0
A = skew(6).real
small = 1e-13
A[0, 1], A[1, 0] = small, -small
exact = float(pf_definition([[Fraction(float(x)) for x in r] for r in A]))
err_piv, err_nopiv = abs(pf(A) / exact - 1), abs(pf(A, pivot=False) / exact - 1)
assert err_piv < 1e-13 and err_nopiv > 1e-6
print(f"6x6 test, A12 = {small:.0e}: rel. error pivoted {err_piv:.1e}, unpivoted {err_nopiv:.1e}")

# Symbolic block identity: s_N pf[[A,-1],[1,-B]] = sum_S pf(A_S) pf(B_S)
def sym_skew(name, N):
    return sp.Matrix(N, N, lambda i, j: 0 if i == j else
                     (1 if i < j else -1) * sp.Symbol(f"{name}{min(i, j)}{max(i, j)}"))
for N in (1, 2, 3, 4):
    SA, SB = sym_skew("a", N), sym_skew("b", N)
    big = SA.row_join(-sp.eye(N)).col_join(sp.eye(N).row_join(-SB)).tolist()
    total = sum(pf_definition(SA.tolist(), S) * pf_definition(SB.tolist(), S)
                for r in range(0, N + 1, 2) for S in itertools.combinations(range(N), r))
    assert sp.expand(s_sign(N) * pf_definition(big) - total) == 0

# Fock space: amplitudes, overlap with sign, Onishi square
worst = 0.0
for N in range(1, 7):
    c = fock_ops(N)
    for trial in range(4):
        M0, M1 = skew(N), skew(N)
        v0, v1 = thouless(M0, c), thouless(M1, c)
        ov = np.vdot(v0, v1)
        worst = max(worst, abs(robledo(M0, M1) / ov - 1))
        assert abs(onishi_det(M0, M1) / ov ** 2 - 1) < 1e-10
        root = np.sqrt(onishi_det(M0, M1))
        assert abs(root / ov - np.sign(ov.real)) < 1e-10
    for r in range(N + 1):
        for S in itertools.combinations(range(N), r):
            ket = np.eye(2 ** N, dtype=complex)[0]
            for k in reversed(S):
                ket = c[k].conj().T @ ket
            assert abs(np.vdot(ket, v1) - pf_definition(M1, S)) < 1e-11
assert worst < 1e-11
print(f"Pfaffian vs Fock space, N = 1..6: worst rel. error {worst:.1e}")
print("s_N for N = 1..8:", [s_sign(N) for N in range(1, 9)])
lam = list(np.linalg.eigvals(M0.conj().T @ M1))
paired = 1
while lam:
    first = lam.pop()
    j = int(np.argmin(abs(np.array(lam) - first)))
    assert abs(lam.pop(j) - first) < 1e-8 * (1 + abs(first))
    paired *= 1 + first
assert abs(paired / ov - 1) < 1e-8

# Thouless matrix, norm, U-V form of Onishi, closed products for both parities
N = 5
c = fock_ops(N)
(U0, V0), (U1, V1) = random_vacuum(N, 1), random_vacuum(N, 1)
M0, M1 = m_matrix(U0, V0), m_matrix(U1, V1)
v0, v1 = thouless(M0, c), thouless(M1, c)
assert abs(M0 + M0.T).max() < 1e-10
assert max(np.linalg.norm(b @ v0) for b in betas(U0, V0, c)) < 1e-10 * np.linalg.norm(v0)
assert abs(np.vdot(v0, v0) * abs(det(U0)) - 1) < 1e-10
uv = np.conj(det(U0.conj().T @ U1 + V0.conj().T @ V1) / (det(U0).conj() * det(U1)))
assert abs(uv / np.vdot(v0, v1) ** 2 - 1) < 1e-9
for parity in (1, -1):
    states, data = [], []
    for i in range(3):
        U, V = random_vacuum(N, parity)
        w, X = np.linalg.eigh(sum((b.conj().T @ b).toarray() for b in betas(U, V, c)))
        assert abs(w[0]) < 1e-12 and w[1] > 0.99
        states.append(X[:, 0] * random_phase())
        assert abs(np.sum(abs(X[:, 0]) ** 2 * (-1.0) ** occupation(N)) - parity) < 1e-11
        if parity == -1:
            assert np.linalg.svd(U, compute_uv=False)[-1] < 1e-12
            U[0, :], V[0, :] = V[0, :].copy(), U[0, :].copy()
        data.append((m_matrix(U, V), abs(det(U))))
    loop_fock = np.prod([np.vdot(states[i], states[(i + 1) % 3]) for i in range(3)])
    loop_pf = np.prod([robledo(data[i][0], data[(i + 1) % 3][0]) * data[i][1] for i in range(3)])
    assert abs(loop_pf / loop_fock - 1) < 1e-9

# Same determinant, opposite overlap; tracking through a zero
J, c = np.array([[0, 1.0], [-1.0, 0]]), fock_ops(2)
for x in (0.5, -2.5):
    ov = np.vdot(thouless(J, c), thouless(x * J, c))
    assert abs(robledo(J, x * J) - ov) < 1e-13 and np.sign(ov.real) == np.sign(x)
    print(f"N = 2, m0 = 1, m1 = {x}: det {onishi_det(J, x * J).real:.4f}, overlap {ov.real:.4f}")
assert abs(onishi_det(J, 0.5 * J) - onishi_det(J, -2.5 * J)) < 1e-13
M0, c = skew(4).real, fock_ops(4)
sv = np.linalg.svd(M0, compute_uv=False)
s_end, tracked = 0.5 * (sv[0] ** -2 + sv[2] ** -2), 1.0
for s in np.linspace(0, s_end, 401):
    root = np.sqrt(onishi_det(M0, -s * M0))
    tracked = root if abs(root - tracked) <= abs(root + tracked) else -root
ov = np.vdot(thouless(M0, c), thouless(-s_end * M0, c))
assert abs(robledo(M0, -s_end * M0) / ov - 1) < 1e-11 and abs(tracked / ov + 1) < 1e-9
print(f"path M1 = -s M0, N = 4, zero at s = {sv[0]**-2:.4f}, end s = {s_end:.4f}")
print(f"  end overlap: exact {ov.real:.5f}, tracked root {tracked.real:.5f}")

# Large case: BCS product hidden by a random unitary
N = 120
m = rng.uniform(0.2, 3.0, N // 2)
Q = np.linalg.qr(cgauss(N))[0]
Mbig = Q @ np.kron(np.diag(m), J) @ Q.T
worst, wrong = 0.0, 0
for phi in np.pi * (np.arange(8) + 0.5) / 8:
    phase, logabs = pf_log(block(Mbig, np.exp(2j * phi) * Mbig))
    logref = np.sum(np.log(1 + m ** 2 * np.exp(2j * phi)))
    worst = max(worst, abs(s_sign(N) * phase * np.exp(logabs - logref) - 1))
    wrong += int(np.cos(logref.imag) < 0)
assert worst < 1e-9
print(f"N = {N} rotated BCS: worst rel. error {worst:.1e}, principal root wrong at {wrong} of 8 angles")

# Worked example: open spinful chain with s-wave gap
sites, t, so, mu, gap, zee = 4, 1.0, 0.3, -1.0, 0.6, 0.2
N = 2 * sites
hop = np.kron(np.eye(sites, k=-1), -t * np.eye(2) + so * J)
h = hop + hop.T + np.kron(np.eye(sites), -mu * np.eye(2) + zee * np.diag([1.0, -1.0]))
D = gap * np.kron(np.eye(sites), J)
c = fock_ops(N)
cd = [o.conj().T for o in c]
def fock_ground(Dm):
    pair = 0.5 * bilinear(Dm, cd, cd)
    w, X = np.linalg.eigh((bilinear(h, cd, c) + pair + pair.conj().T).toarray())
    return w, X[:, 0] * random_phase()
E, U, V = bdg(h, D)
M, nU = m_matrix(U, V), abs(det(U))
w, gs = fock_ground(D)
E0 = 0.5 * np.trace(h) - 0.5 * E.sum()
assert abs(w[0] - E0) < 1e-11 and abs(w[1] - w[0] - E[0]) < 1e-11 and E[0] >= gap - zee
occ = occupation(N)
rho = np.linalg.eigvalsh(V.conj() @ V.T)[::-1]
assert abs(rho[::2] - rho[1::2]).max() < 1e-11
v2 = rho[::2]
print(f"chain: {sites} sites, N = {N}; t {t} eV, spin-orbit {so} eV, mu {mu} eV, gap {gap} eV, Zeeman {zee} eV")
print("quasiparticle energies (eV):", " ".join(f"{e:.4f}" for e in E))
print(f"E0 = {E0:.5f} eV = {E0 / physical_constants['Hartree energy in eV'][0]:.6f} hartree")
print("pair occupations v^2:", " ".join(f"{x:.5f}" for x in v2))
print(f"|det U| = {nU:.6f}, <M|M> = {1 / nU:.5f}, mean N = {rho.sum():.5f}")
f_pf = lambda phi: nU * robledo(M, np.exp(2j * phi) * M)
f_root = lambda phi: nU * np.sqrt(onishi_det(M, np.exp(2j * phi) * M))
f_fock = lambda phi: np.sum(abs(gs) ** 2 * np.exp(1j * phi * occ))
fine = np.linspace(0, np.pi, 201)
vals = np.array([f_pf(p) for p in fine])
for p, val in zip(fine, vals):
    assert abs(val - f_fock(p)) < 1e-11
    assert abs(val - np.prod(1 - v2 + v2 * np.exp(2j * p))) < 1e-11
winding = (np.unwrap(np.angle(vals))[-1] - np.angle(vals[0])) / (2 * np.pi)
assert abs(winding - np.sum(v2 > 0.5)) < 1e-9
neg = fine[vals.real < 0] / np.pi
print(f"winding of f on [0,pi]: {winding:.0f}; Re f < 0 for phi/pi in {neg.min():.3f}..{neg.max():.3f} (step 0.005)")
assert abs(M.imag).max() < 1e-12
st = new_stats()
half = nU * robledo(M.real, -M.real, stats=st)
assert half.real < -0.1 and abs(f_root(np.pi / 2) + half) < 1e-11
print("phi = pi/2 pivots:", " ".join(f"{a.real:.4f}" for a in st["pivots"]))
print(f"  swaps {st['swaps']}, max step growth {max(st['growth']):.3f}, pf {half.real / nU * s_sign(N):.5f}")
print(f"  det(1+M0^+M1) = {onishi_det(M, -M).real:.4f}")
print(f"  f: Pfaffian {half.real:.6f}, Fock {f_fock(np.pi / 2).real:.6f}, root {f_root(np.pi / 2).real:.6f}")
for frac in (0.125, 0.25, 1 / 3):
    a, b = f_pf(np.pi * frac), f_root(np.pi * frac)
    print(f"phi/pi = {frac:.4f}: Pfaffian {a:.5f}, root {b:.5f}")
def project(f, L):
    grid = np.pi * np.arange(L) / L
    fv = np.array([f(p) for p in grid])
    return np.array([np.mean(fv * np.exp(-2j * p * grid)).real for p in range(sites + 1)])
Lgrid = 16
P_exact = np.array([np.sum(abs(gs[occ == 2 * p]) ** 2) for p in range(sites + 1)])
P_pf, P_root = project(f_pf, Lgrid), project(f_root, Lgrid)
assert abs(P_pf - P_exact).max() < 1e-11 and abs(project(f_pf, 5) - P_exact).max() < 1e-11
assert abs(project(f_pf, 4) - P_exact).max() > 1e-7
assert abs(P_exact[0] - nU) < 1e-11 and abs(P_root - P_exact).max() > 0.1
assert abs(2 * np.arange(sites + 1) @ P_pf - rho.sum()) < 1e-10
bad = sum(int(f_pf(np.pi * l / Lgrid).real < 0) for l in range(Lgrid))
print(f"number projection, L = {Lgrid} angles, root has wrong sign at {bad}")
for p in range(sites + 1):
    print(f"  P({2 * p}): Pfaffian {P_pf[p]:.6f}, Fock {P_exact[p]:.6f}, root {P_root[p]:.6f}")
print(f"  sum: Pfaffian {P_pf.sum():.6f}, root {P_root.sum():.6f}")
states, data = [], []
for theta in 2 * np.pi * np.arange(3) / 3:
    _, Ut, Vt = bdg(h.astype(complex), D * np.exp(1j * theta))
    data.append((m_matrix(Ut, Vt), abs(det(Ut))))
    states.append(fock_ground(D * np.exp(1j * theta))[1])
pairs = [(i, (i + 1) % 3) for i in range(3)]
loop_fock = np.prod([np.vdot(states[i], states[j]) for i, j in pairs])
loop_pf = np.prod([robledo(data[i][0], data[j][0]) * data[i][1] for i, j in pairs])
loop_root = np.prod([np.sqrt(onishi_det(data[i][0], data[j][0])) * data[i][1] for i, j in pairs])
assert abs(loop_pf / loop_fock - 1) < 1e-10 and abs(loop_root / loop_fock + 1) < 1e-10
assert abs(loop_pf - f_pf(np.pi / 3) ** 3) < 1e-11
print("closed product, gap phases 0, 2pi/3, 4pi/3:")
for name, z in (("Pfaffian", loop_pf), ("Fock", loop_fock), ("root", loop_root)):
    print(f"  {name}: {z:.6f}, modulus {abs(z):.6f}, phase {np.angle(z):.5f} rad")
print("all assertions hold")
```

Running it gives:

```
6x6 test, A12 = 1e-13: rel. error pivoted 3.3e-16, unpivoted 5.5e-04
Pfaffian vs Fock space, N = 1..6: worst rel. error 3.6e-15
s_N for N = 1..8: [-1, -1, 1, 1, -1, -1, 1, 1]
N = 2, m0 = 1, m1 = 0.5: det 2.2500, overlap 1.5000
N = 2, m0 = 1, m1 = -2.5: det 2.2500, overlap -1.5000
path M1 = -s M0, N = 4, zero at s = 0.8276, end s = 70.8982
  end overlap: exact -42.08325, tracked root 42.08325
N = 120 rotated BCS: worst rel. error 3.4e-14, principal root wrong at 4 of 8 angles
chain: 4 sites, N = 8; t 1.0 eV, spin-orbit 0.3 eV, mu -1.0 eV, gap 0.6 eV, Zeeman 0.2 eV
quasiparticle energies (eV): 0.5390 0.7040 0.8722 1.0995 1.6111 1.8904 2.5948 2.9363
E0 = -2.12367 eV = -0.078043 hartree
pair occupations v^2: 0.87917 0.24351 0.03010 0.01199
|det U| = 0.087595, <M|M> = 11.41621, mean N = 2.32953
winding of f on [0,pi]: 1; Re f < 0 for phi/pi in 0.220..0.780 (step 0.005)
phi = pi/2 pivots: -1.0000 1.1137 -1.0066 -0.9930 -0.8561 2.6425 -1.6308 -0.9919
  swaps 3, max step growth 1.679, pf -4.07358
  det(1+M0^+M1) = 16.5940
  f: Pfaffian -0.356824, Fock -0.356824, root 0.356824
phi/pi = 0.1250: Pfaffian 0.55435+0.71363j, root 0.55435+0.71363j
phi/pi = 0.2500: Pfaffian -0.14624+0.66020j, root 0.14624-0.66020j
phi/pi = 0.3333: Pfaffian -0.35495+0.37712j, root 0.35495-0.37712j
number projection, L = 16 angles, root has wrong sign at 9
  P(0): Pfaffian 0.087595, Fock 0.087595, root 0.437180
  P(2): Pfaffian 0.669305, Fock 0.669305, root 0.119504
  P(4): Pfaffian 0.233916, Fock 0.233916, root 0.408045
  P(6): Pfaffian 0.009107, Fock 0.009107, root 0.213183
  P(8): Pfaffian 0.000077, Fock 0.000077, root -0.101207
  sum: Pfaffian 1.000000, root 1.076705
closed product, gap phases 0, 2pi/3, 4pi/3:
  Pfaffian: 0.106726+0.088903j, modulus 0.138904, phase 0.69454 rad
  Fock: 0.106726+0.088903j, modulus 0.138904, phase 0.69454 rad
  root: -0.106726-0.088903j, modulus 0.138904, phase -2.44705 rad
all assertions hold
```
